**Which part of the second-order energy a single screening number captures**

The program examines the screening energy −(Z−σ)² Σ 1/(2n²) with σ = E1/(2|E0|), where Z is the nuclear charge and E0, E1, E2 are the coefficients in E(Z) = Z²E0 + Z E1 + E2 + … . It asserts that minimizing the energy of a uniformly dilated determinant gives this form, and that its constant term, −E1²/(4|E0|), is the second-order energy obtained when the first-order response is restricted to that dilation. It also asserts that the sum over single excitations equals the second-order unrestricted Hartree–Fock energy, found from self-consistent calculations. The second-order sums are compared with full diagonalization for three electrons in seven s orbitals, and with explicitly correlated calculations for 1s² and triplet 1s2s. The output shows that the screening form captures 61.9 percent of E2 for 1s² and 57.0 percent for 1s²2s. Separate dilations of 1s and 2s raise the captured share of the three-electron mean-field part from 65.5 to 89.9 percent. For two electrons the error of the screening energy approaches a constant of about 1.63 eV as Z grows.

## Check in Python

```python
"""
Result under test: the screening energy -(Z-sigma)^2 * sum 1/(2 n^2), with
sigma = E1/(2|E0|), contains the part -E1^2/(4|E0|) of the second-order
coefficient E2 in E(Z) = Z^2 E0 + Z E1 + E2 + ... . That part is the energy
of one common dilation of all orbitals.
Symbols: Z nuclear charge, lam = 1/Z, E0, E1, E2 expansion coefficients in
hartree, sigma screening number, u(r) = r R(r) radial orbitals for unit charge.
Singles = orbital relaxation, doubles = correlation, both as defined by
unrestricted Hartree-Fock theory. Fixed point nucleus,
nonrelativistic. Energies are printed in eV unless labelled hartree.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre, zeta

EV = physical_constants["Hartree energy in eV"][0]

# ---------- radial grid: Gauss panels with a cumulative-integration matrix
PANELS, NODES, RMAX = 44, 14, 140.0
edges = RMAX * np.linspace(0, 1, PANELS + 1) ** 2
node, node_weight = leg.leggauss(NODES)
half_width = np.diff(edges) / 2
r = (edges[:-1, None] + half_width[:, None] * (node + 1)).ravel()
w = (half_width[:, None] * node_weight).ravel()
panel = np.repeat(np.arange(PANELS), NODES)
integrals = leg.legval(node, leg.legint(np.eye(NODES), lbnd=-1)).T
local_cumulative = integrals @ np.linalg.inv(leg.legvander(node, NODES - 1))
cumulative = np.where(panel[:, None] > panel[None, :], w[None, :], 0.0)
for p in range(PANELS):
    block = slice(p * NODES, (p + 1) * NODES)
    cumulative[block, block] = half_width[p] * local_cumulative


def coulomb_kernel(l):
    """Matrix G with rho1.G.rho2 = double integral of r<^l / r>^(l+1)."""
    ratio = r[None, :] / r[:, None]
    half = w[:, None] * cumulative * ratio ** l / r[:, None]
    return half + half.T


def hydrogen_spectrum(l, beta, size):
    """Eigenstates of the unit-charge radial Hamiltonian in a Laguerre basis."""
    u, du = [], []
    x = 2 * beta * r
    for n in range(size):
        log_norm = 0.5 * ((2 * l + 3) * np.log(2 * beta)
                          + gammaln(n + 1) - gammaln(n + 2 * l + 3))
        front = np.exp(log_norm + (l + 1) * np.log(r) - beta * r)
        f = front * eval_genlaguerre(n, 2 * l + 2, x)
        slope = ((l + 1) / r - beta) * f
        if n > 0:
            slope -= 2 * beta * front * eval_genlaguerre(n - 1, 2 * l + 3, x)
        u.append(f)
        du.append(slope)
    u, du = np.array(u), np.array(du)
    potential = l * (l + 1) / (2 * r ** 2) - 1 / r
    h = 0.5 * (du * w) @ du.T + (u * (w * potential)) @ u.T
    eps, c = np.linalg.eigh(h)
    return eps, c.T @ u, c.T @ du


SIZE, LMAX = 24, 8
eps_s, u_s, du_s = hydrogen_spectrum(0, 0.75, SIZE)
assert abs(eps_s[0] + 1 / 2) < 1e-8 and abs(eps_s[1] + 1 / 8) < 1e-8
kernel0 = coulomb_kernel(0)
products = (u_s[:, None, :] * u_s[None, :, :]).reshape(SIZE ** 2, -1)
eri_s = (products @ kernel0 @ products.T).reshape((SIZE,) * 4)
higher_waves = {}
for l in range(1, LMAX + 1):
    eps_l, u_l, _ = hydrogen_spectrum(l, 0.75 + 0.5 * l, SIZE)
    G = coulomb_kernel(l)
    pair = {(i, j): (u_l * u_s[i]) @ G @ (u_l * u_s[j]).T
            for i in (0, 1) for j in (0, 1)}
    higher_waves[l] = (eps_l, pair)


def mean_fields(eri, occ_up, occ_down):
    """Coupling of each occupied spin orbital to its allowed single excitations."""
    result = []
    for own in (occ_up, occ_down):
        virtual = [a for a in range(eri.shape[0]) if a not in own]
        for i in own:
            field = sum(eri[:, i, j, j] for j in occ_up + occ_down)
            field = field - sum(eri[:, j, j, i] for j in own)
            result.append((i, virtual, field[virtual]))
    return result


def s_wave_second_order(eps, eri, occ_up, occ_down):
    """Singles and s-wave doubles of second-order perturbation theory."""
    singles = -sum(np.sum(f ** 2 / (eps[v] - eps[i]))
                   for i, v, f in mean_fields(eri, occ_up, occ_down))
    up = [a for a in range(len(eps)) if a not in occ_up]
    down = [a for a in range(len(eps)) if a not in occ_down]
    doubles = 0.0
    for i in occ_up:
        for j in occ_down:
            m = eri[:, i, :, j][np.ix_(up, down)]
            gap = eps[up][:, None] + eps[down] - eps[i] - eps[j]
            doubles -= np.sum(m ** 2 / gap)
    for own, virtual in ((occ_up, up), (occ_down, down)):
        for i in own:
            for j in own:
                if i < j:
                    m = (eri[:, i, :, j] - eri[:, j, :, i])[np.ix_(virtual, virtual)]
                    gap = eps[virtual][:, None] + eps[virtual] - eps[i] - eps[j]
                    doubles -= 0.5 * np.sum(m ** 2 / gap)
    return singles, doubles


def full_second_order(occ_up, occ_down):
    """Singles, all doubles, and the extrapolated part of the doubles."""
    singles, doubles = s_wave_second_order(eps_s, eri_s, occ_up, occ_down)
    for l, (eps, pair) in higher_waves.items():
        increment = 0.0
        for i in occ_up:
            for j in occ_down:
                gap = eps[:, None] + eps - eps_s[i] - eps_s[j]
                increment -= np.sum(pair[i, j] ** 2 / gap) / (2 * l + 1)
        for own in (occ_up, occ_down):
            for i in own:
                for j in own:
                    if i < j:
                        m = pair[i, j] - pair[j, i]
                        gap = eps[:, None] + eps - eps_s[i] - eps_s[j]
                        increment -= 0.5 * np.sum(m ** 2 / gap) / (2 * l + 1)
        doubles += increment
    # opposite-spin increments fall as (l + 1/2)^-4 at large l
    tail = increment * (LMAX + 0.5) ** 4 * zeta(4, LMAX + 1.5)
    return singles, doubles + tail, tail


def curvature(energy, d=0.01):
    """Second-order coefficient of energy(lam), with one Richardson step."""
    centre = energy(0.0)

    def rough(h):
        return (energy(h) + energy(-h) - 2 * centre) / (2 * h * h)
    return (4 * rough(d) - rough(2 * d)) / 3


def uhf_energy(lam, n_up, n_down):
    """Self-consistent unrestricted Hartree-Fock energy in the s basis."""
    h = np.diag(eps_s)
    orbitals = [np.eye(SIZE), np.eye(SIZE)]
    for _ in range(30):
        dens = [c[:, :n] @ c[:, :n].T for c, n in zip(orbitals, (n_up, n_down))]
        J = np.einsum("pqrs,rs->pq", eri_s, dens[0] + dens[1])
        fock = [h + lam * (J - np.einsum("prqs,rs->pq", eri_s, D)) for D in dens]
        energy = 0.5 * sum(np.sum(D * (h + F)) for D, F in zip(dens, fock))
        orbitals = [np.linalg.eigh(F)[1] for F in fock]
    return energy


# ---------- correlated two-electron calculation in s=r1+r2, t=r2-r1, u=r12
def interelectronic_solution(kappa, tau, degree, odd):
    """Levels of H0 and matrix of 1/r12 between them, explicit r12 basis."""
    x, wx = roots_laguerre(30)
    y, wy = leg.leggauss(18)
    y, wy = (y + 1) / 2, wy / 2
    s, a1, a2 = [g.ravel() for g in np.meshgrid(x / (2 * kappa), y, y, indexing="ij")]
    weight = np.einsum("i,j,k->ijk", wx / (2 * kappa), wy, wy).ravel()
    u = s * a1
    t = u * a2
    volume = weight * s * u * u * (s * s - t * t)
    f, fs, ft, fu = [], [], [], []
    for a in range(degree + 1):
        for b in range(degree + 1 - a):
            for c in range(degree + 1 - a - b):
                use_cosh = (b % 2 == 1) == odd
                if tau == 0 and not use_cosh:
                    continue
                hyp, dhyp = np.cosh(tau * t), tau * np.sinh(tau * t)
                if not use_cosh:
                    hyp, dhyp = np.sinh(tau * t), tau * np.cosh(tau * t)
                S, T, U = s ** a, t ** b, u ** c
                dS = a * s ** max(a - 1, 0) - kappa * S
                dT = b * t ** max(b - 1, 0) * hyp + T * dhyp
                dU = c * u ** max(c - 1, 0)
                f.append(S * T * hyp * U)
                fs.append(dS * T * hyp * U)
                ft.append(S * dT * U)
                fu.append(S * T * hyp * dU)
    f, fs, ft, fu = map(np.array, (f, fs, ft, fu))
    scale = 1 / np.sqrt(np.sum(f * f * volume, axis=1))
    f, fs, ft, fu = [g * scale[:, None] for g in (f, fs, ft, fu)]
    den = u * (s * s - t * t)
    cross = (fu * (volume * s * (u * u - t * t) / den)) @ fs.T
    cross += (fu * (volume * t * (s * s - u * u) / den)) @ ft.T
    h0 = (fs * volume) @ fs.T + (ft * volume) @ ft.T + (fu * volume) @ fu.T
    h0 += cross + cross.T - (f * (volume * 4 * s / (s * s - t * t))) @ f.T
    repulsion = (f * (volume / u)) @ f.T
    ev, vec = np.linalg.eigh((f * volume) @ f.T)
    keep = ev > 1e-10
    X = vec[:, keep] / np.sqrt(ev[keep])
    levels, C = eigh(X.T @ h0 @ X)
    return levels, C.T @ X.T @ repulsion @ X @ C


def second_order_from_levels(levels, V):
    return -np.sum(V[0, 1:] ** 2 / (levels[1:] - levels[0]))


# ---------- first-order energies from quadrature
J11, J12, K12 = eri_s[0, 0, 0, 0], eri_s[0, 0, 1, 1], eri_s[0, 1, 0, 1]
assert abs(J11 - 5 / 8) < 1e-8
assert abs(J12 - 17 / 81) < 1e-8 and abs(K12 - 16 / 729) < 1e-8
systems = {2: ([0], [0]), 3: ([0, 1], [0])}
E0 = {2: -1.0, 3: -9 / 8}
E1 = {2: J11, 3: J11 + 2 * J12 - K12}
assert abs(E1[3] - 5965 / 5832) < 1e-8
sigma = {n: E1[n] / (2 * abs(E0[n])) for n in systems}
captured = {n: -E1[n] ** 2 / (4 * abs(E0[n])) for n in systems}

# ---------- projection of the first-order response on orbital dilations
dilation = (u_s * w) @ (0.5 * u_s + r * du_s).T
coupling, stiffness = {}, {}
for n, occ in systems.items():
    b, A = np.zeros(2), np.zeros(2)
    for i, virtual, field in mean_fields(eri_s, *occ):
        d = dilation[virtual, i]
        b[i] += d @ field
        A[i] += np.sum(d ** 2 * (eps_s[virtual] - eps_s[i]))
    coupling[n], stiffness[n] = b, A
    assert abs(A.sum() - abs(E0[n])) < 1e-6
    assert abs(b.sum() - E1[n] / 2) < 1e-6
    assert abs(-b.sum() ** 2 / A.sum() - captured[n]) < 1e-6
shell_sigma = coupling[3] / stiffness[3]
two_scale = -np.sum(coupling[3] ** 2 / stiffness[3])


# ---------- direct minimization of determinants with scaled orbitals
def determinant_energy(k1, k2, lam, electrons):
    u1 = 2 * k1 ** 1.5 * r * np.exp(-k1 * r)
    d1 = 2 * k1 ** 1.5 * (1 - k1 * r) * np.exp(-k1 * r)

    def one_body(u, du):
        return np.sum(w * (0.5 * du ** 2 - u ** 2 / r))
    n11 = u1 * u1
    energy = 2 * one_body(u1, d1) + lam * (n11 @ kernel0 @ n11)
    if electrons == 3:
        front = k2 ** 1.5 / np.sqrt(2) * np.exp(-k2 * r / 2)
        u2 = front * (r - k2 * r ** 2 / 2)
        d2 = front * (1 - 1.5 * k2 * r + k2 ** 2 * r ** 2 / 4)
        overlap = np.sum(w * u1 * u2)
        norm = np.sqrt(1 - overlap ** 2)
        u2, d2 = (u2 - overlap * u1) / norm, (d2 - overlap * d1) / norm
        n12 = u1 * u2
        energy += one_body(u2, d2)
        energy += lam * (2 * n11 @ kernel0 @ (u2 * u2) - n12 @ kernel0 @ n12)
    return energy


for n in systems:
    best = minimize_scalar(lambda k: determinant_energy(k, k, 0.1, n),
                           bounds=(0.7, 1.1), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.fun + abs(E0[n]) * (1 - 0.1 * sigma[n]) ** 2) < 1e-7
    assert abs(best.x - (1 - 0.1 * sigma[n])) < 1e-5


def best_two_scales(lam):
    return minimize(lambda k: determinant_energy(k[0], k[1], lam, 3), [1.0, 1.0],
                    method="Nelder-Mead", options={"xatol": 1e-7, "fatol": 1e-13})


assert abs(curvature(lambda lam: best_two_scales(lam).fun) - two_scale) < 3e-5
scale_slope = (best_two_scales(0.005).x - best_two_scales(-0.005).x) / 0.01
assert np.max(np.abs(scale_slope + shell_sigma)) < 2e-3

# ---------- parts of E2 and their independent checks
singles, doubles, tails, E2 = {}, {}, {}, {}
for n, occ in systems.items():
    singles[n], doubles[n], tails[n] = full_second_order(*occ)
    E2[n] = singles[n] + doubles[n]
    uhf = curvature(lambda lam: uhf_energy(lam, len(occ[0]), len(occ[1])))
    assert abs(uhf - singles[n]) < 1e-5

# three s electrons: exact diagonalization against the perturbation sum
subset = [0, 1, 2, 4, 6, 8, 10]
m = len(subset)
small_eps, small_eri = eps_s[subset], eri_s[np.ix_(subset, subset, subset, subset)]
one = np.eye(m)
V3 = sum(np.einsum(rule, small_eri, one) for rule in
         ("adbe,cf->abcdef", "adcf,be->abcdef", "becf,ad->abcdef"))
V3 = V3.reshape(m ** 3, m ** 3)
H3 = np.diag((small_eps[:, None, None] + small_eps[:, None] + small_eps).ravel())
columns = []
for i in range(m):
    for j in range(i + 1, m):
        for k in range(m):
            v = np.zeros((m, m, m))
            v[i, j, k], v[j, i, k] = np.sqrt(0.5), -np.sqrt(0.5)
            columns.append(v.ravel())
P = np.array(columns).T
H3, V3 = P.T @ H3 @ P, P.T @ V3 @ P
ci_curvature = curvature(lambda lam: np.linalg.eigvalsh(H3 + lam * V3)[0], 0.005)
ci_sum = sum(s_wave_second_order(small_eps, small_eri, [0, 1], [0]))
assert abs(ci_curvature - ci_sum) < 1e-5

# explicit r12 calculations; tolerance covers finite radial and angular bases
levels, V = interelectronic_solution(1.0, 0.0, 6, False)
assert abs(levels[0] + 1) < 1e-7 and abs(V[0, 0] - 5 / 8) < 1e-6
E2_r12 = second_order_from_levels(levels, V)
assert abs(E2_r12 - E2[2]) < 3e-5
levels_t, V_t = interelectronic_solution(0.75, 0.25, 5, True)
assert abs(levels_t[0] + 5 / 8) < 1e-6
triplet_r12 = second_order_from_levels(levels_t, V_t)
triplet_sum = sum(full_second_order([0, 1], [])[:2])
assert abs(triplet_r12 - triplet_sum) < 3e-5


def two_electron_energy(Z):
    return Z ** 2 * np.linalg.eigvalsh(np.diag(levels) + V / Z)[0]


def screened(Z, n):
    return -abs(E0[n]) * (Z - sigma[n]) ** 2


errors = {Z: two_electron_energy(Z) - screened(Z, 2) for Z in (5, 10, 20, 100)}
assert all(error < 0 for error in errors.values())
assert abs(errors[100] - (E2[2] - captured[2])) < 3e-4

# ---------- numbers for the text
print(f"1 hartree = {EV:.6f} eV")
print(f"Coulomb integral 1s1s = {J11 * EV:.4f} eV")
print(f"Coulomb integral 1s2s = {J12 * EV:.4f} eV")
print(f"Exchange integral 1s2s = {K12 * EV:.4f} eV")
for n in systems:
    print(f"--- {n} electrons ---")
    print(f"E0 = {E0[n] * EV:.4f} eV")
    print(f"E1 = {E1[n] * EV:.4f} eV")
    print(f"sigma = {sigma[n]:.6f} (dimensionless)")
    print(f"E2 part in screening form = {captured[n] * EV:.4f} eV"
          f" = {captured[n]:.5f} hartree")
    print(f"remaining orbital relaxation = {(singles[n] - captured[n]) * EV:.4f} eV")
    print(f"all singles (UHF second order) = {singles[n] * EV:.4f} eV")
    print(f"doubles (correlation) = {doubles[n] * EV:.4f} eV")
    print(f"extrapolated part of doubles = {tails[n] * EV:.5f} eV")
    print(f"total E2 = {E2[n] * EV:.3f} eV = {E2[n]:.4f} hartree")
    print(f"captured share of E2 = {100 * captured[n] / E2[n]:.1f} percent")
    print(f"captured share of singles = {100 * captured[n] / singles[n]:.1f} percent")
print("--- 3 electrons, separate dilations of 1s and 2s ---")
print(f"sigma_1s = {shell_sigma[0]:.4f}, sigma_2s = {shell_sigma[1]:.4f}")
print(f"E2 part with two scales = {two_scale * EV:.4f} eV")
print(f"gain over common scale = {(two_scale - captured[3]) * EV:.4f} eV")
print(f"two-scale share of singles = {100 * two_scale / singles[3]:.1f} percent")
print("--- independent E2 checks ---")
print(f"1s2 from r12 basis = {E2_r12 * EV:.4f} eV")
print(f"1s2 from partial waves = {E2[2] * EV:.4f} eV")
print(f"triplet 1s2s from r12 basis = {triplet_r12 * EV:.4f} eV")
print(f"triplet 1s2s from partial waves = {triplet_sum * EV:.4f} eV")
print("--- worked example, Z = 10 ---")
for n in systems:
    series = 100 * E0[n] + 10 * E1[n] + E2[n]
    print(f"{n} electrons: screening energy = {screened(10, n) * EV:.3f} eV")
    print(f"{n} electrons: series through E2 = {series * EV:.3f} eV")
print(f"2 electrons: correlated variational = {two_electron_energy(10) * EV:.3f} eV")
for Z, error in errors.items():
    print(f"2 electrons, Z = {Z}: variational minus screening = {error * EV:.4f} eV")
print(f"2 electrons, large-Z limit of that = {(E2[2] - captured[2]) * EV:.4f} eV")
print("all tests passed")
```

It prints:

```
1 hartree = 27.211386 eV
Coulomb integral 1s1s = 17.0071 eV
Coulomb integral 1s2s = 5.7110 eV
Exchange integral 1s2s = 0.5972 eV
--- 2 electrons ---
E0 = -27.2114 eV
E1 = 17.0071 eV
sigma = 0.312500 (dimensionless)
E2 part in screening form = -2.6574 eV = -0.09766 hartree
remaining orbital relaxation = -0.3632 eV
all singles (UHF second order) = -3.0206 eV
doubles (correlation) = -1.2692 eV
extrapolated part of doubles = -0.00211 eV
total E2 = -4.290 eV = -0.1576 hartree
captured share of E2 = 61.9 percent
captured share of singles = 88.0 percent
--- 3 electrons ---
E0 = -30.6128 eV
E1 = 27.8319 eV
sigma = 0.454580 (dimensionless)
E2 part in screening form = -6.3259 eV = -0.23247 hartree
remaining orbital relaxation = -3.3290 eV
all singles (UHF second order) = -9.6549 eV
doubles (correlation) = -1.4512 eV
extrapolated part of doubles = -0.00237 eV
total E2 = -11.106 eV = -0.4081 hartree
captured share of E2 = 57.0 percent
captured share of singles = 65.5 percent
--- 3 electrons, separate dilations of 1s and 2s ---
sigma_1s = 0.3093, sigma_2s = 0.9845
E2 part with two scales = -8.6828 eV
gain over common scale = -2.3569 eV
two-scale share of singles = 89.9 percent
--- independent E2 checks ---
1s2 from r12 basis = -4.2901 eV
1s2 from partial waves = -4.2897 eV
triplet 1s2s from r12 basis = -1.2901 eV
triplet 1s2s from partial waves = -1.2901 eV
--- worked example, Z = 10 ---
2 electrons: screening energy = -2553.725 eV
2 electrons: series through E2 = -2555.357 eV
3 electrons: screening energy = -2789.287 eV
3 electrons: series through E2 = -2794.068 eV
2 electrons: correlated variational = -2555.334 eV
2 electrons, Z = 5: variational minus screening = -1.5867 eV
2 electrons, Z = 10: variational minus screening = -1.6094 eV
2 electrons, Z = 20: variational minus screening = -1.6210 eV
2 electrons, Z = 100: variational minus screening = -1.6304 eV
2 electrons, large-Z limit of that = -1.6324 eV
all tests passed
```
